# Random-resistor percolation on site-diluted cubic lattices and novolac dissolution: verification in Python

```python
"""Random-resistor test of the percolation picture of novolac dissolution.

Result under test: on a simple cubic lattice with open-site probability p,
the relative conductivity s(p) vanishes below pc near 0.312 and grows as
(p-pc)**t with t near 2 close above pc.  Near p=1, s = 1 - 2v(1-p), where
v = 1/(1-[G(0)-G(2)]) and G is the lattice Green function.
L: cell edge in sites; nu: correlation-length exponent; unit bond resistors.
Dissolution model: R = D0*s*c/(d*alpha*n), with base concentration c, zone
thickness d, phenolic-group density n and ionised fraction alpha.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.ndimage import label as label_clusters
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import coo_matrix, diags
from scipy.sparse.csgraph import connected_components
from scipy.sparse.linalg import splu
from scipy.special import ive

rng = np.random.default_rng(20240611)


def lattice_bonds(open_sites, leak=0.0, plate=False):
    """Periodic bonds; plate=True merges layer 0 into one electrode node."""
    ids = np.arange(open_sites.size).reshape(open_sites.shape)
    if plate:
        open_sites = open_sites.copy()
        open_sites[0] = True
        ids[0] = 0
    tails, heads, axes, conductances = [], [], [], []
    for axis in range(3):
        both_open = open_sites & np.roll(open_sites, -1, axis)
        g = np.where(both_open, 1.0, leak)
        keep = g > 0
        tails.append(ids[keep])
        heads.append(np.roll(ids, -1, axis)[keep])
        conductances.append(g[keep])
        axes.append(np.full(keep.sum(), axis))
    return tuple(np.concatenate(x) for x in (tails, heads, axes, conductances))


def find_components(tail, head, size):
    graph = coo_matrix((np.ones(len(tail)), (tail, head)), shape=(size, size))
    return connected_components(graph.tocsr(), directed=False)


def solve_cg(matrix, rhs, diagonal):
    """Conjugate gradients with diagonal preconditioning."""
    x = np.zeros_like(rhs)
    r = rhs.copy()
    z = r / diagonal
    d = z.copy()
    rz = r @ z
    target = 1e-14 * rz
    for _ in range(20000):
        if rz <= target:
            return x
        md = matrix @ d
        step = rz / (d @ md)
        x += step * d
        r -= step * md
        z = r / diagonal
        rz_new = r @ z
        d = z + (rz_new / rz) * d
        rz = rz_new
    raise RuntimeError("conjugate gradients did not converge")


def conductivity(open_sites, directions=(0,), direct=False, leak=0.0,
                 plate=False):
    """Mean current density per unit mean field along each direction."""
    total = open_sites.size
    tail, head, axis, g = lattice_bonds(open_sites, leak, plate)
    _, comp = find_components(tail, head, total)
    # A cluster with fewer sites than the shortest edge cannot wind.
    large = np.bincount(comp)[comp] >= min(open_sites.shape)
    keep = large[tail]
    if not keep.any():
        return np.zeros(len(directions))
    renumber = np.cumsum(large) - 1
    m = int(large.sum())
    tail, head = renumber[tail[keep]], renumber[head[keep]]
    axis, g = axis[keep], g[keep]
    diagonal = np.bincount(tail, g, m) + np.bincount(head, g, m)
    off = coo_matrix((g, (tail, head)), shape=(m, m)).tocsr()
    laplacian = (diags(diagonal) - off - off.T).tocsr()
    if direct:
        anchor = np.zeros(m)
        anchor[np.unique(comp[large], return_index=True)[1]] = 1.0
        factor = splu((laplacian + diags(anchor)).tocsc(),
                      permc_spec="MMD_AT_PLUS_A", diag_pivot_thresh=0.0,
                      options=dict(SymmetricMode=True))
    result = []
    for direction in directions:
        u = (axis == direction).astype(float)
        rhs = np.bincount(tail, g * u, m) - np.bincount(head, g * u, m)
        phi = factor.solve(rhs) if direct else solve_cg(laplacian, rhs, diagonal)
        drop = u + phi[head] - phi[tail]
        current = np.sum(g * u * drop) / total
        power = np.sum(g * drop**2) / total
        assert abs(current - power) < 1e-6
        result.append(current)
    return np.array(result)


# Single vacancy: Green function against a direct network solution
green_difference = quad(
    lambda x: ive(0, 2*x)**2 * (ive(0, 2*x) - ive(2, 2*x)), 0, np.inf,
    limit=200)[0]
vacancy_slope = 2 / (1 - green_difference)
one_vacancy = np.ones((14, 14, 14), bool)
one_vacancy[7, 7, 7] = False
network_slope = (1 - conductivity(one_vacancy)[0]) * one_vacancy.size
assert abs(network_slope / vacancy_slope - 1) < 0.005  # periodic images


# Geometric threshold from spanning of individual random fields
def spans(open_sites):
    labels, count = label_clusters(open_sites)
    touched = np.zeros(count + 1, bool)
    touched[labels[0]] = True
    touched[0] = False
    return touched[labels[-1]].any()


def spanning_threshold(field):
    low, high = 0.10, 0.60
    for _ in range(11):
        middle = (low + high) / 2
        if spans(field < middle):
            high = middle
        else:
            low = middle
    return (low + high) / 2


span_sizes = np.array([10, 16, 24, 36])
span_data = [np.array([spanning_threshold(rng.random((L, L, L)))
                       for _ in range(n)])
             for L, n in zip(span_sizes, (600, 400, 300, 160))]


def threshold_fit(data):
    mean = np.array([x.mean() for x in data])
    width = np.array([x.std(ddof=1) for x in data])
    weight = np.sqrt([len(x) for x in data]) / width
    pc_value = np.polyfit(width, mean, 1, w=weight)[1]
    nu_value = -1 / np.polyfit(np.log(span_sizes), np.log(width), 1)[0]
    return pc_value, nu_value


pc, nu = threshold_fit(span_data)
assert abs(pc - 0.312) < 0.005   # sampling noise and small lattices
assert 0.70 < nu < 1.10          # corrections to scaling at these sizes

# Conductivity at threshold
critical_sizes = np.array([8, 12, 16, 24])
critical_data = [np.array([conductivity(rng.random((L, L, L)) < pc,
                                        (0, 1, 2), direct=True)
                           for _ in range(n)])
                 for L, n in zip(critical_sizes, (400, 300, 250, 150))]


def critical_fit(data):
    means = [x[x > 1e-8].mean() for x in data]
    return -np.polyfit(np.log(critical_sizes), np.log(means), 1)[0]


t_over_nu = critical_fit(critical_data)
t_scaling = t_over_nu * nu
fractions = [np.mean(x > 1e-8) for x in critical_data]
assert 1.6 < t_scaling < 2.5     # noise of two fitted exponents
assert all(0.12 < f < 0.45 for f in fractions)


def resample(data):
    return [x[rng.integers(0, len(x), len(x))] for x in data]


boot = []
for _ in range(200):
    pc_b, nu_b = threshold_fit(resample(span_data))
    ratio_b = critical_fit(resample(critical_data))
    boot.append((pc_b, nu_b, ratio_b, ratio_b * nu_b))
pc_err, nu_err, ratio_err, t_err = np.std(boot, axis=0)


# Conduction occurs exactly when a cluster winds around the cell:
# a winding cluster has fewer than five separate copies in a five-fold cover.
def count_clusters(open_sites):
    tail, head, _, _ = lattice_bonds(open_sites)
    number, _ = find_components(tail, head, open_sites.size)
    return number - np.count_nonzero(~open_sites)


winding_checks = 0
for _ in range(40):
    sites = rng.random((8, 8, 8)) < pc
    conducting = conductivity(sites, (0, 1, 2), direct=True) > 1e-8
    base_count = count_clusters(sites)
    for axis in range(3):
        repeats = [1, 1, 1]
        repeats[axis] = 5
        winds = count_clusters(np.tile(sites, repeats)) < 5 * base_count
        assert winds == conducting[axis]
        winding_checks += 1

# Conductivity curve above threshold, from common random fields
bulk_size = 30
fields = [rng.random((bulk_size,) * 3) for _ in range(6)]
near_p = np.array([0.36, 0.38, 0.40, 0.43, 0.46, 0.50])
far_p = np.array([0.60, 0.70, 0.80, 0.90])
curve = {p: np.array([conductivity(f < p)[0] for f in fields]) for p in near_p}
curve.update({p: np.array([conductivity(f < p)[0] for f in fields[:2]])
              for p in far_p})
assert all(conductivity(f < 0.27, direct=True)[0] < 1e-8 for f in fields)
assert np.all(curve[0.36] > 1e-5)
near_log = np.log([curve[p].mean() for p in near_p])
far_log = np.log([curve[p].mean() for p in far_p])


def misfit(trial_pc):
    x = np.log(near_p - trial_pc)
    return np.sum((near_log - np.polyval(np.polyfit(x, near_log, 1), x))**2)


pc_transport = minimize_scalar(misfit, bounds=(0.27, 0.355), method="bounded",
                               options=dict(xatol=1e-6)).x
t_transport = np.polyfit(np.log(near_p - pc_transport), near_log, 1)[0]
t_near = np.polyfit(np.log(near_p - pc), near_log, 1)[0]
t_far = np.polyfit(np.log(far_p - pc), far_log, 1)[0]
t_full = vacancy_slope * (1 - pc)
assert abs(pc_transport - pc) < 0.02   # finite fitting window
assert 1.5 < t_transport < 2.5
assert 1.65 < t_near < 2.35
assert abs(t_far - t_full) < 0.25      # far window is p=0.60-0.90, not p=1

# Novolac example: rough typical inputs, D0 chosen to set the rate scale
density, repeat_mass = 1.2, 120.0           # g/cm3, g/mol
base, zone_nm, ionised = 0.26, 10.0, 0.5    # mol/L, nm, fraction
hop_diffusion = 1e-9                        # cm2/s
p_exposed, p_inhibited = 0.60, 0.38
group_density = density / repeat_mass       # mol/cm3
spacing_nm = (1 / (group_density * constants.N_A))**(1/3) * 1e7
rate_scale = (hop_diffusion * base * 1e-3
              / (zone_nm * 1e-7 * ionised * group_density) * 1e7)
s_exposed = curve[p_exposed].mean()
s_inhibited = curve[p_inhibited].mean()
rate_exposed = rate_scale * s_exposed
rate_inhibited = rate_scale * s_inhibited
contrast = rate_exposed / rate_inhibited
square_contrast = ((p_exposed - pc) / (p_inhibited - pc))**2

# Neglected effects for the inhibited film
leak = 1e-3
leaky = np.array([conductivity(f < p_inhibited, leak=leak)[0]
                  for f in fields[:3]])
assert np.all(leaky > curve[p_inhibited][:3])
leak_factor = leaky.mean() / curve[p_inhibited][:3].mean()
layers = int(round(zone_nm / spacing_nm))
slab = np.mean([conductivity(f[:layers + 1] < p_inhibited, plate=True)[0]
                for f in fields])
slab_factor = slab / s_inhibited

pair_seed = brentq(lambda q: (1-q) * (1-q/3)**3 - p_inhibited, 0, 1)
pair_s, pair_open = [], []
for _ in range(6):
    draw = rng.random((bulk_size,) * 3)
    closed = draw < pair_seed
    for axis in range(3):
        chosen = ((draw >= axis * pair_seed / 3)
                  & (draw < (axis + 1) * pair_seed / 3))
        closed = closed | np.roll(chosen, 1, axis)
    pair_open.append(np.mean(~closed))
    pair_s.append(conductivity(~closed)[0])
assert abs(np.mean(pair_open) - p_inhibited) < 0.01
pair_factor = np.mean(pair_s) / s_inhibited

liquid_diffusion, liquid_layer_um = 1e-5, 10.0   # cm2/s, um; rough
base_flux = rate_exposed * 1e-7 * ionised * group_density
liquid_limit = liquid_diffusion * base * 1e-3 / (liquid_layer_um * 1e-4)
activation_ev, temperature = 0.5, 296.0          # rough, K
kelvin_factor = np.exp(activation_ev * constants.e / constants.k
                       * (1 / temperature - 1 / (temperature + 1)))

print(f"Green function difference G(0)-G(2): {green_difference:.5f}")
print(f"slope at p=1, Green / network: {vacancy_slope:.4f} / {network_slope:.4f}")
for L, x in zip(span_sizes, span_data):
    print(f"spanning L={L}, samples {len(x)}: mean p {x.mean():.4f}, "
          f"width {x.std(ddof=1):.4f}")
print(f"extrapolated threshold pc: {pc:.4f} +- {pc_err:.4f} (statistical)")
print(f"correlation exponent nu: {nu:.3f} +- {nu_err:.3f} (statistical)")
for L, x, f in zip(critical_sizes, critical_data, fractions):
    print(f"at pc L={L}, samples {len(x)}: conducting fraction {f:.3f}, "
          f"mean s if conducting {x[x > 1e-8].mean():.3e}")
print(f"t/nu from size scaling: {t_over_nu:.3f} +- {ratio_err:.3f}")
print(f"t from size scaling: {t_scaling:.3f} +- {t_err:.3f}")
print(f"winding-conduction comparisons, all agreeing: {winding_checks}")
print(f"bulk cell edge: {bulk_size} sites")
for p in np.concatenate((near_p, far_p)):
    x = curve[p]
    print(f"s(p={p:.2f}): {x.mean():.5f} +- "
          f"{x.std(ddof=1) / np.sqrt(len(x)):.5f}, fields {len(x)}")
print(f"free transport fit, p 0.36-0.50: pc {pc_transport:.4f}, t {t_transport:.3f}")
print(f"t with pc fixed, p 0.36-0.50: {t_near:.3f}")
print(f"t with pc fixed, p 0.60-0.90: {t_far:.3f}")
print(f"effective exponent at p=1: {t_full:.3f}")
print(f"film density {density} g/cm3, repeat mass {repeat_mass:.0f} g/mol")
print(f"base {base} mol/L, zone {zone_nm:.0f} nm, ionised fraction {ionised}")
print(f"D0: {hop_diffusion:.1e} cm2/s; site spacing: {spacing_nm:.3f} nm")
print(f"rate at s=1: {rate_scale:.1f} nm/s")
print(f"exposed p={p_exposed:.2f}: rate {rate_exposed:.1f} nm/s")
print(f"inhibited p={p_inhibited:.2f}: rate {rate_inhibited:.2f} nm/s")
print(f"rate contrast, network / square law: {contrast:.1f} / {square_contrast:.1f}")
print(f"closed-site leak {leak:.0e}: inhibited rate factor {leak_factor:.3f}")
print(f"finite zone of {layers} layers: inhibited rate factor {slab_factor:.3f}")
print(f"sites closed in pairs: inhibited rate factor {pair_factor:.3f}")
print(f"liquid: D {liquid_diffusion:.0e} cm2/s, layer {liquid_layer_um:.0f} um")
print(f"base demand / liquid supply limit, exposed: {base_flux / liquid_limit:.4f}")
print(f"1 K rise at {temperature:.0f} K, {activation_ev} eV: "
      f"rate factor {kelvin_factor:.3f}")
print("tests ok")
```

Output:

```
Green function difference G(0)-G(2): 0.20984
slope at p=1, Green / network: 2.5311 / 2.5303
spanning L=10, samples 600: mean p 0.3298, width 0.0399
spanning L=16, samples 400: mean p 0.3245, width 0.0226
spanning L=24, samples 300: mean p 0.3198, width 0.0155
spanning L=36, samples 160: mean p 0.3171, width 0.0086
extrapolated threshold pc: 0.3135 +- 0.0009 (statistical)
correlation exponent nu: 0.855 +- 0.033 (statistical)
at pc L=8, samples 400: conducting fraction 0.291, mean s if conducting 1.226e-02
at pc L=12, samples 300: conducting fraction 0.274, mean s if conducting 4.927e-03
at pc L=16, samples 250: conducting fraction 0.261, mean s if conducting 2.464e-03
at pc L=24, samples 150: conducting fraction 0.300, mean s if conducting 9.521e-04
t/nu from size scaling: 2.331 +- 0.050
t from size scaling: 1.994 +- 0.087
winding-conduction comparisons, all agreeing: 120
bulk cell edge: 30 sites
s(p=0.36): 0.00871 +- 0.00078, fields 6
s(p=0.38): 0.01772 +- 0.00095, fields 6
s(p=0.40): 0.02772 +- 0.00114, fields 6
s(p=0.43): 0.04654 +- 0.00134, fields 6
s(p=0.46): 0.06891 +- 0.00170, fields 6
s(p=0.50): 0.10604 +- 0.00206, fields 6
s(p=0.60): 0.21963 +- 0.00093, fields 2
s(p=0.70): 0.36792 +- 0.00021, fields 2
s(p=0.80): 0.54929 +- 0.00418, fields 2
s(p=0.90): 0.75981 +- 0.00237, fields 2
free transport fit, p 0.36-0.50: pc 0.3224, t 1.598
t with pc fixed, p 0.36-0.50: 1.781
t with pc fixed, p 0.60-0.90: 1.733
effective exponent at p=1: 1.738
film density 1.2 g/cm3, repeat mass 120 g/mol
base 0.26 mol/L, zone 10 nm, ionised fraction 0.5
D0: 1.0e-09 cm2/s; site spacing: 0.550 nm
rate at s=1: 520.0 nm/s
exposed p=0.60: rate 114.2 nm/s
inhibited p=0.38: rate 9.21 nm/s
rate contrast, network / square law: 12.4 / 18.6
closed-site leak 1e-03: inhibited rate factor 1.241
finite zone of 18 layers: inhibited rate factor 1.304
sites closed in pairs: inhibited rate factor 2.114
liquid: D 1e-05 cm2/s, layer 10 um
base demand / liquid supply limit, exposed: 0.0220
1 K rise at 296 K, 0.5 eV: rate factor 1.068
tests ok
```
